**Linear fit of the exact-exchange fraction to a target gap**

For gaps E0 = 1.8 eV at fraction 0 and E1 = 3.0 eV at fraction a1 = 0.25, the line reaches the target Et = 3.4 eV at a* = a1 (Et − E0)/(E1 − E0) = 1/3. The program asserts this value in rational arithmetic and against a numerical root of the fitted line, and it asserts the three sensitivities against finite differences. Self-consistent PBE-based hybrid calculations on SiO test the extrapolation: the line recovers 0.332 for a known fraction of 1/3, within the asserted tolerance of 0.01. For the same molecule the program asserts that the edge orbitals keep their character and that the explicit and relaxation parts of the gap slope add up to its finite-difference value. It also asserts the first-order effect of curvature against the roots of the quadratic equation. The output shows that rounding the gaps to 0.1 eV allows fractions from 0.308 to 0.364, and that rough vibrational corrections for gallium nitride raise the fitted value to 0.379. The exciton and volume estimates are printed from rough parameters and are not tested, and the curvature of the crystal itself is not computed.

## Verification by program

```python
"""
Result under test: if the gap is linear in the exact-exchange fraction a,
with gaps E0 at a = 0 and E1 at a = a1, then the target gap Et is reached at
    a* = a1 (Et - E0) / (E1 - E0),
which is 1/3 for E0 = 1.8 eV, E1 = 3.0 eV, a1 = 0.25, Et = 3.4 eV.
Linearity is tested on self-consistent hybrid calculations for SiO.
W is exact exchange minus semilocal exchange (the explicit change with a);
relaxation is the change of the operator through the density matrix.
"""
from fractions import Fraction
from itertools import product

import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import dft, gto, lib

lib.num_threads(1)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
RYDBERG_EV = physical_constants["Rydberg constant times hc in eV"][0]


def fitted_fraction(gap_zero, gap_one, fraction_one, gap_target):
    return fraction_one * (gap_target - gap_zero) / (gap_one - gap_zero)


# ---------- the stated problem ----------
E0, E1, a1, Et = 1.8, 3.0, 0.25, 3.4
exact_answer = fitted_fraction(Fraction(18, 10), Fraction(3),
                               Fraction(1, 4), Fraction(34, 10))
a_star = fitted_fraction(E0, E1, a1, Et)
line = np.polyfit([0.0, a1], [E0, E1], 1)
root_of_line = brentq(lambda a: np.polyval(line, a) - Et, 0.0, 1.0)
assert exact_answer == Fraction(1, 3)
assert abs(root_of_line - a_star) < 1e-10
slope = (E1 - E0) / a1

print("Stated problem (rough GaN-like gaps)")
print(f"gap at fraction 0: {E0:.1f} eV")
print(f"gap at fraction {a1:.2f}: {E1:.1f} eV")
print(f"target gap: {Et:.1f} eV = {Et / HARTREE_EV:.4f} hartree")
print(f"slope: {slope:.2f} eV per unit fraction")
print(f"fitted fraction: {exact_answer} = {a_star:.4f}")
print(f"gap on the line at this fraction: {np.polyval(line, a_star):.3f} eV")

# ---------- sensitivity to the three gaps ----------
D = E1 - E0
derivatives = np.array([(a_star - a1) / D, -a_star / D, a1 / D])
gaps = np.array([E0, E1, Et])
step = 1e-4
for index in range(3):
    shift = np.zeros(3)
    shift[index] = step
    up, down = gaps + shift, gaps - shift
    numeric = (fitted_fraction(up[0], up[1], a1, up[2])
               - fitted_fraction(down[0], down[1], a1, down[2])) / (2 * step)
    assert abs(numeric - derivatives[index]) < 1e-6
half_width = 0.05
corners = [fitted_fraction(E0 + s, E1 + t, a1, Et + u)
           for s, t, u in product((-half_width, half_width), repeat=3)]
print("Sensitivity of the fitted fraction")
for name, value in zip(("gap at 0", "gap at 0.25", "target gap"), derivatives):
    print(f"change per eV in {name}: {value:+.4f} per eV")
print(f"rounding half-width of each gap: {half_width:.2f} eV")
print(f"range from rounding: {min(corners):.3f} to {max(corners):.3f}")

# ---------- self-consistent test on SiO ----------
bond = 1.5
mol = gto.M(atom=f"Si 0 0 0; O 0 0 {bond}", basis="def2-svp", verbose=0)
grid = dft.gen_grid.Grids(mol)
grid.level = 3
grid.build()
homo = mol.nelectron // 2 - 1
lumo = homo + 1


def run_hybrid(fraction, guess=None):
    mf = dft.RKS(mol)
    mf.xc = f"{fraction:.12f}*HF + {1 - fraction:.12f}*PBE, PBE"
    mf.grids = grid
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 100
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def gap_ev(mf):
    return (mf.mo_energy[lumo] - mf.mo_energy[homo]) * HARTREE_EV


known = 1.0 / 3.0
delta = 0.01
pure = run_hybrid(0.0)
quarter = run_hybrid(a1, pure.make_rdm1())
dm_quarter = quarter.make_rdm1()
third = run_hybrid(known, dm_quarter)
below = run_hybrid(a1 - delta, dm_quarter)
above = run_hybrid(a1 + delta, dm_quarter)
g0, g1, g2 = gap_ev(pure), gap_ev(quarter), gap_ev(third)
recovered = fitted_fraction(g0, g1, a1, g2)
mol_slope = (g1 - g0) / a1
predicted = g0 + mol_slope * known
assert abs(recovered - known) < 0.01

# edge levels keep their character; the empty level is a degenerate pair
overlap = pure.mo_coeff.T @ mol.intor("int1e_ovlp") @ third.mo_coeff
homo_weight = overlap[homo, homo] ** 2
lumo_weight = np.sum(overlap[lumo:lumo + 2, lumo] ** 2)
assert homo_weight > 0.95 and lumo_weight > 0.95

# slope identity: explicit part plus relaxation equals the true derivative
exact_x = -0.5 * np.asarray(quarter.get_k(mol, dm_quarter))
semilocal_x = quarter._numint.nr_rks(mol, grid, "PBE,", dm_quarter)[2]
W = exact_x - np.asarray(semilocal_x)
response = (np.asarray(quarter.get_veff(mol, above.make_rdm1()))
            - np.asarray(quarter.get_veff(mol, below.make_rdm1()))) / (2 * delta)


def gap_expectation(matrix):
    filled = quarter.mo_coeff[:, homo]
    empty = quarter.mo_coeff[:, lumo]
    return (empty @ matrix @ empty - filled @ matrix @ filled) * HARTREE_EV


explicit_part = gap_expectation(W)
relaxation_part = gap_expectation(response)
true_slope = (gap_ev(above) - gap_ev(below)) / (2 * delta)
# tolerance covers the finite-difference error of order delta squared
assert abs(explicit_part + relaxation_part - true_slope) < 0.02

mol_curvature = ((g2 - g1) / (known - a1) - mol_slope) / known
print("SiO test, PBE-based hybrids, def2-SVP")
print(f"bond length: {bond:.2f} angstrom")
print(f"gap at fraction 0: {g0:.4f} eV")
print(f"gap at fraction 0.25: {g1:.4f} eV")
print(f"gap at fraction 1/3, self-consistent: {g2:.4f} eV")
print(f"gap at fraction 1/3, from the line: {predicted:.4f} eV")
print(f"fraction recovered from the line: {recovered:.5f}")
print(f"secant slope 0 to 0.25: {mol_slope:.3f} eV per unit fraction")
print(f"slope at 0.25, explicit part: {explicit_part:.3f} eV")
print(f"slope at 0.25, relaxation part: {relaxation_part:.3f} eV")
print(f"slope at 0.25, sum of parts: {explicit_part + relaxation_part:.3f} eV")
print(f"slope at 0.25, finite difference: {true_slope:.3f} eV")
print(f"quadratic coefficient c: {mol_curvature:.3f} eV")
print(f"retained weight, filled edge level: {homo_weight:.4f}")
print(f"retained weight, empty edge pair: {lumo_weight:.4f}")


# ---------- effects neglected by the stated problem ----------
def curved_root(c):
    linear = slope - c * a1
    return brentq(lambda a: E0 + linear * a + c * a * a - Et, 0.0, 1.0)


print("Neglected effects for the GaN-like numbers")
for c in (-1.0, 1.0):
    estimate = -c * a_star * (a_star - a1) / slope
    assert abs(curved_root(c) - a_star - estimate) < 0.001
    print(f"c = {c:+.1f} eV: fraction {curved_root(c):.4f}, "
          f"first-order shift {estimate:+.4f}")
scaled_c = slope * mol_curvature / mol_slope
print(f"c scaled from SiO: {scaled_c:+.3f} eV, "
      f"fraction {curved_root(scaled_c):.4f}")

zero_point, thermal = 0.15, 0.07
static_target = Et + zero_point + thermal
static_fraction = fitted_fraction(E0, E1, a1, static_target)
print(f"rough zero-point gap lowering: {zero_point:.2f} eV")
print(f"rough thermal lowering, 0 to 300 K: {thermal:.2f} eV")
print(f"static-lattice target: {static_target:.2f} eV")
print(f"fraction for static-lattice target: {static_fraction:.3f}")

electron_mass, hole_mass, permittivity = 0.2, 1.0, 9.0
reduced_mass = electron_mass * hole_mass / (electron_mass + hole_mass)
binding = RYDBERG_EV * reduced_mass / permittivity ** 2
print(f"rough masses: electron {electron_mass:.1f}, hole {hole_mass:.1f} m_e")
print(f"rough relative permittivity: {permittivity:.0f}")
print(f"exciton binding: {binding:.3f} eV, "
      f"fraction shift {binding / slope:+.4f}")

deformation, volume_error = -8.0, 0.01
gap_error = deformation * volume_error
volume_fraction = fitted_fraction(E0 - gap_error, E1 - gap_error, a1, Et)
print(f"rough volume deformation potential: {deformation:.0f} eV")
print(f"gap error for volume 1 % too large: {gap_error:+.2f} eV")
print(f"fraction after removing that error: {volume_fraction:.3f}")

print("finished without a failed check")
```

It prints:

```
Stated problem (rough GaN-like gaps)
gap at fraction 0: 1.8 eV
gap at fraction 0.25: 3.0 eV
target gap: 3.4 eV = 0.1249 hartree
slope: 4.80 eV per unit fraction
fitted fraction: 1/3 = 0.3333
gap on the line at this fraction: 3.400 eV
Sensitivity of the fitted fraction
change per eV in gap at 0: +0.0694 per eV
change per eV in gap at 0.25: -0.2778 per eV
change per eV in target gap: +0.2083 per eV
rounding half-width of each gap: 0.05 eV
range from rounding: 0.308 to 0.364
SiO test, PBE-based hybrids, def2-SVP
bond length: 1.50 angstrom
gap at fraction 0: 4.7698 eV
gap at fraction 0.25: 7.0330 eV
gap at fraction 1/3, self-consistent: 7.7753 eV
gap at fraction 1/3, from the line: 7.7874 eV
fraction recovered from the line: 0.33200
secant slope 0 to 0.25: 9.053 eV per unit fraction
slope at 0.25, explicit part: 9.187 eV
slope at 0.25, relaxation part: -0.244 eV
slope at 0.25, sum of parts: 8.943 eV
slope at 0.25, finite difference: 8.943 eV
quadratic coefficient c: -0.434 eV
retained weight, filled edge level: 0.9865
retained weight, empty edge pair: 0.9981
Neglected effects for the GaN-like numbers
c = -1.0 eV: fraction 0.3397, first-order shift +0.0058
c = +1.0 eV: fraction 0.3280, first-order shift -0.0058
c scaled from SiO: -0.230 eV, fraction 0.3347
rough zero-point gap lowering: 0.15 eV
rough thermal lowering, 0 to 300 K: 0.07 eV
static-lattice target: 3.62 eV
fraction for static-lattice target: 0.379
rough masses: electron 0.2, hole 1.0 m_e
rough relative permittivity: 9
exciton binding: 0.028 eV, fraction shift +0.0058
rough volume deformation potential: -8 eV
gap error for volume 1 % too large: -0.08 eV
fraction after removing that error: 0.317
finished without a failed check
```
